# Picture-change correction of nuclear contact densities in exact two-component calculations: verification in Python

```python
# Result under test: in an exact two-component (X2C) one-electron calculation the
# contact density operator must be transformed together with the Hamiltonian;
# R (D_LL + X^T D_SS X) R then reproduces the four-component Dirac value, whereas
# the bare D_LL does not.
# Symbols: Z nuclear charge, rms nuclear rms radius, xi = 3/(2 rms^2) exponent of the
# Gaussian nuclear charge, kappa = -1 (s1/2) or +1 (p1/2), P and Q large and small
# radial functions, X small/large map, R = (1 + X^T X)^(-1/2).
# Atomic units inside; energies exclude the rest energy.
import math
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import block_diag, eigh
from scipy.optimize import brentq
from scipy.special import gamma

ALPHA = const.fine_structure
C = 1.0 / ALPHA
BOHR_FM = const.physical_constants["Bohr radius"][0] * 1e15
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]


def moment(n, a):
    """Integral of r^n exp(-a r^2) over r from 0 to infinity."""
    return gamma((n + 1) / 2) / (2 * a ** ((n + 1) / 2))


def erf_moment(n, a, xi):
    """Integral of r^n exp(-a r^2) erf(sqrt(xi) r), for n = 1, 3, 5."""
    q = a + xi
    if n == 1:
        s = 1 / (a * q**0.5)
    elif n == 3:
        s = 1 / (a**2 * q**0.5) + 1 / (2 * a * q**1.5)
    elif n == 5:
        s = 2 / (a**3 * q**0.5) + 1 / (a**2 * q**1.5) + 3 / (4 * a * q**2.5)
    else:
        raise ValueError("power not needed")
    return 0.5 * math.sqrt(xi) * s


def inverse_sqrt(m):
    w, u = eigh(m)
    return (u / np.sqrt(w)) @ u.T


def exponents(Z, rms, ratio=2.0):
    """Even-tempered exponents from the outer tail to well inside the nucleus."""
    low, high = 0.004 * Z**2, 40 * 1.5 / rms**2
    count = int(math.ceil(math.log(high / low) / math.log(ratio))) + 1
    return low * ratio ** np.arange(count)


def solve_basis(Z, rms, kappa, zetas):
    """Four-component and X2C results for the two lowest states of one kappa."""
    n = len(zetas)
    xi = 1.5 / rms**2
    pair = zetas[:, None] + zetas[None, :]

    def gram(f, kernel):
        return sum(np.outer(ci, cj) * kernel(p + q, pair)
                   for p, ci in f for q, cj in f)

    power = 1 if kappa < 0 else 2
    norm = moment(2 * power, 2 * zetas) ** -0.5
    large = [(power, norm)]
    if kappa < 0:
        small = [(2, -2 * zetas * norm)]
    else:
        small = [(1, 3 * norm), (3, -2 * zetas * norm)]
    size = np.sqrt(np.diag(gram(small, moment)))
    small = [(p, co / size) for p, co in small]
    S, F = gram(large, moment), gram(small, moment)

    def potential(m, a):
        return -Z * erf_moment(m - 1, a, xi)

    def nuclear_weight(m, a):
        return (xi / math.pi) ** 1.5 * moment(m, a + xi)

    h21 = C * F * size[None, :]
    H = np.block([[gram(large, potential), h21.T],
                  [h21, gram(small, potential) - 2 * C**2 * F]])
    metric = block_diag(S, F)
    W = block_diag(inverse_sqrt(S), inverse_sqrt(F))
    Ho = W @ H @ W
    Ho = 0.5 * (Ho + Ho.T)
    vectors = eigh(Ho)[1][:, n:]               # positive-energy states
    A, B = vectors[:n], vectors[n:]
    X = np.linalg.solve(A.T, B.T).T
    R = inverse_sqrt(np.eye(n) + X.T @ X)
    U = np.vstack([R, X @ R])
    h2 = U.T @ Ho @ U
    e2, c2 = eigh(0.5 * (h2 + h2.T))

    D = W @ block_diag(gram(large, nuclear_weight),
                       gram(small, nuclear_weight)) @ W
    at_zero = [sum((co for p, co in f if p == 1), np.zeros(n))
               for f in (large, small)]
    o_large, o_small = at_zero[0] @ W[:n, :n], at_zero[1] @ W[n:, n:]
    D2 = U.T @ D @ U
    out = SimpleNamespace(E4=[], E2=e2[:2], rho4=[], rho2=[], bare=[],
                          zero4=[], zero_bare=[], amplitude=[], size=n)
    for k in range(2):
        v, f = vectors[:, k], c2[:, k]
        prim = W @ v                           # Rayleigh quotient limits round-off
        out.E4.append((prim @ H @ prim) / (prim @ metric @ prim))
        out.rho4.append(v @ D @ v)
        out.rho2.append(f @ D2 @ f)
        out.bare.append(f @ D[:n, :n] @ f)
        big, little = o_large @ v[:n], o_small @ v[n:]
        out.zero4.append((big**2 + little**2) / (4 * math.pi))
        out.zero_bare.append((o_large @ f) ** 2 / (4 * math.pi))
        out.amplitude.append(abs(o_large @ f / big) if kappa < 0 else None)
    return out


def integrate_dirac(Z, rms, kappa, shell, guess, potential, weight):
    """Basis-free eigenvalue and contact density from the radial equations."""
    def rhs(x, y, E):
        r = math.exp(x)
        P, Q = y[0], y[1]
        kin = E - potential(r)
        dens = r * (P * P + Q * Q)
        return [-kappa * P + r * (kin + 2 * C**2) / C * Q,
                kappa * Q - r * kin / C * P, dens, dens * weight(r)]

    r0 = 1e-3 * rms
    r_match, r_far = (1.0 / Z, 40.0 / Z) if shell == 1 else (3.0 / Z, 70.0 / Z)

    def both(E):
        kin = E - potential(r0)
        if kappa < 0:
            start = [r0, -kin * r0**2 / (3 * C)]
        else:
            start = [(kin + 2 * C**2) * r0**2 / (3 * C), r0]
        start += [r0**3 / 3, weight(r0) * r0**3 / 3]
        lam = math.sqrt(-2 * E - (E / C) ** 2)
        q = -lam * C / (E + 2 * C**2)
        tail = [1.0, q, -(1 + q * q) / (2 * lam), 0.0]
        opts = dict(method="DOP853", rtol=1e-10, atol=1e-40, args=(E,))
        a = solve_ivp(rhs, (math.log(r0), math.log(r_match)), start, **opts)
        b = solve_ivp(rhs, (math.log(r_far), math.log(r_match)), tail, **opts)
        assert a.success and b.success
        return a.y[:, -1], b.y[:, -1]

    def mismatch(E):
        a, b = both(E)
        return (a[0] * b[1] - a[1] * b[0]) / (
            math.hypot(a[0], a[1]) * math.hypot(b[0], b[1]))

    E = brentq(mismatch, guess * (1 + 3e-4), guess * (1 - 3e-4),
               xtol=1e-9 * abs(guess))
    a, b = both(E)
    s2 = (a[0] / b[0]) ** 2
    return E, (a[3] - s2 * b[3]) / (a[2] - s2 * b[2])


def nuclear_rms(mass_number):
    return (0.836 * mass_number ** (1 / 3) + 0.570) / BOHR_FM


# ---- hydrogen-like mercury ----
Z, MASS = 80, 202
rms = nuclear_rms(MASS)
xi = 1.5 / rms**2
zetas = exponents(Z, rms)
results = {-1: solve_basis(Z, rms, -1, zetas), 1: solve_basis(Z, rms, 1, zetas)}


def gauss_potential(r):
    return -Z * math.erf(math.sqrt(xi) * r) / r


def gauss_weight(r):
    return (xi / math.pi) ** 1.5 * math.exp(-xi * r * r)


print(f"Hg79+: Z = {Z}, A = {MASS}, rms radius = {rms * BOHR_FM:.4f} fm"
      f" = {rms:.4e} bohr")
print(f"basis: {len(zetas)} Gaussians, exponents {zetas[0]:.3g} to"
      f" {zetas[-1]:.3g} bohr^-2")
step = 0.05 * rms**2
shifted = {kap: [solve_basis(Z, math.sqrt(rms**2 + j * step), kap, zetas)
                 for j in (-2, -1, 1, 2)] for kap in (-1, 1)}
reference = {}
for name, kap, k, shell in (("1s1/2", -1, 0, 1), ("2s1/2", -1, 1, 2),
                            ("2p1/2", 1, 0, 2)):
    res = results[kap]
    E_ode, rho_ode = integrate_dirac(Z, rms, kap, shell, res.E4[k],
                                     gauss_potential, gauss_weight)
    reference[name] = (E_ode, rho_ode)
    em2, em1, ep1, ep2 = [s.E4[k] for s in shifted[kap]]
    slope = (em2 - 8 * em1 + 8 * ep1 - ep2) / (12 * step)
    rho_slope = slope / (2 * math.pi / 3 * Z)
    print(f"{name}: E four-component = {res.E4[k]:.5f} hartree,"
          f" radial integration = {E_ode:.5f} hartree")
    print(f"  E two-component minus four-component ="
          f" {res.E2[k] - res.E4[k]:.1e} hartree")
    print(f"  contact density, radial integration = {rho_ode:.6e} bohr^-3")
    print(f"  contact density, four-component basis = {res.rho4[k]:.6e} bohr^-3")
    print(f"  contact density, X2C corrected = {res.rho2[k]:.6e} bohr^-3")
    print(f"  contact density, from energy slope = {rho_slope:.6e} bohr^-3")
    print(f"  contact density, X2C bare operator = {res.bare[k]:.6e} bohr^-3")
    print(f"  bare / four-component = {res.bare[k] / res.rho4[k]:.4f}")
    print(f"  at r=0: four-component {res.zero4[k]:.5e},"
          f" bare {res.zero_bare[k]:.5e} bohr^-3")
    assert abs(res.E4[k] / E_ode - 1) < 5e-6          # finite Gaussian basis
    assert abs(res.rho4[k] / rho_ode - 1) < 1e-3      # finite Gaussian basis
    assert abs(res.E2[k] / res.E4[k] - 1) < 1e-6      # round-off
    assert abs(res.rho2[k] / res.rho4[k] - 1) < 1e-6  # round-off
    assert abs(rho_slope / res.rho2[k] - 1) < 1e-3    # finite differences

s_res = results[-1]
assert s_res.bare[0] / s_res.rho4[0] > 1.05
assert results[1].zero4[0] > 0.0
to_ev_fm2 = 2 * math.pi / 3 * Z * HARTREE_EV / BOHR_FM**2
print(f"1s dE/d<r^2>: corrected {s_res.rho2[0] * to_ev_fm2:.4f},"
      f" bare {s_res.bare[0] * to_ev_fm2:.4f} eV/fm^2")
E_point = C**2 * (math.sqrt(1 - (Z * ALPHA) ** 2) - 1)
print(f"1s point-nucleus energy = {E_point:.5f} hartree; finite-size shift ="
      f" {(s_res.E4[0] - E_point) * HARTREE_EV:.3f} eV")

# ---- trend with nuclear charge ----
for label, z, mass in (("Ge", 32, 74), ("Sn", 50, 120), ("W", 74, 184),
                       ("Hg", 80, 202)):
    radius = nuclear_rms(mass)
    r = solve_basis(z, radius, -1, exponents(z, radius))
    print(f"1s {label} (Z={z}, A={mass}): four-component {r.rho4[0]:.5e} bohr^-3,"
          f" bare/4c = {r.bare[0] / r.rho4[0]:.4f}")


# ---- first-order theory of the bare-operator error ----
def response(radius, with_potential_term=True):
    """Relative amplitude error at r=0 divided by Z alpha; momentum in units m c."""
    xi_c = 1.5 / radius**2 / C**2

    def integrand(p):
        e = math.sqrt(1 + p * p)
        K = math.sqrt(2 * e / (e + 1))
        # K - 1 = (K^2 - 1)/(K + 1), with K^2 - 1 = p^2/(e + 1)^2
        first = 4 / math.pi / ((e + 1) ** 2 * (K + 1))
        second = 2 / math.pi * (e - 1) / ((e + 1) ** 2 * (K + 1))
        total = first + (second if with_potential_term else 0.0)
        return total * math.exp(-p * p / (4 * xi_c))

    edges = [0, 1, 10, 100, 1000, 10000]
    return sum(quad(integrand, a, b, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


for radius in (1e-3, 1e-4):
    slopes = []
    for z in (1, 2):
        r = solve_basis(z, radius, -1, exponents(z, radius))
        slopes.append((r.amplitude[0] - 1) / (z * ALPHA))
    limit = 2 * slopes[0] - slopes[1]
    theory = response(radius)
    print(f"amplitude error/(Z alpha), rms {radius:.0e} bohr: Z=1 {slopes[0]:.4f},"
          f" Z=2 {slopes[1]:.4f}")
    print(f"  extrapolated to Z=0 {limit:.4f}, first-order integral {theory:.4f},"
          f" kinetic part {response(radius, False):.4f}")
    # linear extrapolation removes the term linear in Z alpha, not higher orders
    assert abs(limit / theory - 1) < 0.05

# ---- size of neglected effects for Hg79+ 1s ----
sphere = math.sqrt(5 / 3) * rms


def sphere_potential(r):
    if r < sphere:
        return -Z * (3 - (r / sphere) ** 2) / (2 * sphere)
    return -Z / r


def sphere_weight(r):
    return 3 / (4 * math.pi * sphere**3) if r < sphere else 0.0


E_sph, rho_sph = integrate_dirac(Z, rms, -1, 1, s_res.E4[0],
                                 sphere_potential, sphere_weight)
E_gauss, rho_gauss = reference["1s1/2"]
print(f"uniform sphere instead of Gaussian: 1s energy change"
      f" {(E_sph - E_gauss) * HARTREE_EV:.3f} eV,"
      f" density change {100 * (rho_sph / rho_gauss - 1):.3f} %")
mass_ratio = MASS * const.atomic_mass / const.electron_mass
print(f"recoil scale |E| m/M = {abs(E_gauss) / mass_ratio * HARTREE_EV:.3f} eV")
print(f"QED scale (alpha/pi)(Z alpha)^4 m c^2 ="
      f" {ALPHA / math.pi * (Z * ALPHA) ** 4 * C**2 * HARTREE_EV:.1f} eV")
print("OK")
```

Printed output:

```
Hg79+: Z = 80, A = 202, rms radius = 5.4752 fm = 1.0347e-04 bohr
basis: 29 Gaussians, exponents 25.6 to 6.87e+09 bohr^-2
1s1/2: E four-component = -3530.19415 hartree, radial integration = -3530.19416 hartree
  E two-component minus four-component = 7.5e-10 hartree
  contact density, radial integration = 8.942690e+05 bohr^-3
  contact density, four-component basis = 8.942690e+05 bohr^-3
  contact density, X2C corrected = 8.942690e+05 bohr^-3
  contact density, from energy slope = 8.942687e+05 bohr^-3
  contact density, X2C bare operator = 2.597033e+06 bohr^-3
  bare / four-component = 2.9041
  at r=0: four-component 9.93851e+05, bare 3.22618e+06 bohr^-3
2s1/2: E four-component = -904.50646 hartree, radial integration = -904.50657 hartree
  E two-component minus four-component = 9.4e-10 hartree
  contact density, radial integration = 1.525465e+05 bohr^-3
  contact density, four-component basis = 1.525465e+05 bohr^-3
  contact density, X2C corrected = 1.525465e+05 bohr^-3
  contact density, from energy slope = 1.525465e+05 bohr^-3
  contact density, X2C bare operator = 4.524162e+05 bohr^-3
  bare / four-component = 2.9658
  at r=0: four-component 1.69634e+05, bare 5.62354e+05 bohr^-3
2p1/2: E four-component = -904.82381 hartree, radial integration = -904.82034 hartree
  E two-component minus four-component = 1.1e-09 hartree
  contact density, radial integration = 1.237646e+04 bohr^-3
  contact density, four-component basis = 1.237673e+04 bohr^-3
  contact density, X2C corrected = 1.237673e+04 bohr^-3
  contact density, from energy slope = 1.237673e+04 bohr^-3
  contact density, X2C bare operator = 2.948268e+02 bohr^-3
  bare / four-component = 0.0238
  at r=0: four-component 1.37031e+04, bare 0.00000e+00 bohr^-3
1s dE/d<r^2>: corrected 1.4560, bare 4.2284 eV/fm^2
1s point-nucleus energy = -3532.19209 hartree; finite-size shift = 54.367 eV
1s Ge (Z=32, A=74): four-component 1.43969e+04 bohr^-3, bare/4c = 1.7314
1s Sn (Z=50, A=120): four-component 8.19310e+04 bohr^-3, bare/4c = 2.1918
1s W (Z=74, A=184): four-component 5.63848e+05 bohr^-3, bare/4c = 2.7778
1s Hg (Z=80, A=202): four-component 8.94269e+05 bohr^-3, bare/4c = 2.9041
amplitude error/(Z alpha), rms 1e-03 bohr: Z=1 0.6838, Z=2 0.6833
  extrapolated to Z=0 0.6842, first-order integral 0.6841, kinetic part 0.3478
amplitude error/(Z alpha), rms 1e-04 bohr: Z=1 1.2800, Z=2 1.2846
  extrapolated to Z=0 1.2754, first-order integral 1.2753, kinetic part 0.3864
uniform sphere instead of Gaussian: 1s energy change 0.536 eV, density change -1.449 %
recoil scale |E| m/M = 0.261 eV
QED scale (alpha/pi)(Z alpha)^4 m c^2 = 137.9 eV
OK
```
